The Emission Rate Selected by Sampling a Trap Transient at Two Times

**Problem**

A Schottky contact on an n-type semiconductor is held at reverse bias. A short pulse to zero bias fills a deep electron trap. When the reverse bias returns at t = 0, the traps empty and the capacitance recovers as

C(t) = C∞ − D exp(−e t),

where e is the emission rate and D > 0. The capacitance is read at t₁ = 1 ms and t₂ = 5 ms, and the difference C(t₂) − C(t₁) is recorded while the temperature is slowly scanned.

(a) For which emission rate is the difference largest?

(b) How high and how sharp is the maximum?

(c) A contact on n-type GaN has a trap 0.60 eV below the conduction band with capture cross-section 10⁻¹⁵ cm². The effective mass is 0.20 electron masses, the relative permittivity 9.5, the donor density 10¹⁶ cm⁻³, the trap density 10¹⁴ cm⁻³, the Schottky barrier 0.9 eV and the reverse bias 2 V. At what temperature does the peak appear, how large is the signal, and does the peak temperature alone determine the trap energy?

**Hints**

1. Subtract the two readings before differentiating. The sampling times are fixed; the variable is e.
2. Factor one exponential out of the derivative. The sign of what remains settles whether there is more than one maximum.
3. At the maximum, t₁ exp(−e t₁) = t₂ exp(−e t₂). Use this to simplify the second derivative.
4. For (c), relate emission to capture by requiring that the two balance in thermal equilibrium.

**Solution**

*The signal.* Each filled trap empties with probability e per unit time, so the density n of trapped electrons obeys dn/dt = −e n, and n = N_T exp(−e t) if all traps start full. Trapped electrons reduce the positive space charge. The depletion layer must then be wider to support the same voltage, and the capacitance is lower. This is the origin of the minus sign before D. Subtraction removes C∞:

C(t₂) − C(t₁) = D S(e), S(e) = exp(−e t₁) − exp(−e t₂).

We first treat D as independent of temperature. A slow trap has hardly begun to empty by t₂, and a fast one has finished before t₁. Both give a small difference.

*(a) The maximum.* Differentiation with respect to e gives

S′(e) = −t₁ exp(−e t₁) + t₂ exp(−e t₂)
= exp(−e t₂) [t₂ − t₁ exp(e(t₂ − t₁))].

The factor in front is positive. The bracket equals t₂ − t₁ > 0 at e = 0, decreases steadily, and becomes negative at large e. It therefore vanishes once, and S has a single, global maximum. Setting the bracket to zero gives exp(e(t₂ − t₁)) = t₂/t₁, or

e* = ln(t₂/t₁)/(t₂ − t₁).

For the given times,

e* = ln 5/(4 ms) = 1.6094/(0.004 s) = 402.36 s⁻¹.

In atomic units this is 9.733 × 10⁻¹⁵. The time constant 1/e* is 2.485 ms, between the two sampling times.

*(b) Height and sharpness.* Let r = t₂/t₁. Then e*t₁ = ln r/(r − 1), so the first exponential is r^(−1/(r−1)). Since e*(t₂ − t₁) = ln r, the second exponential is smaller by the factor 1/r. Hence

S* = r^(−1/(r−1)) (1 − 1/r).

For r = 5 the two exponentials are 0.6687 and 0.1337, and S* = 0.535. The recorded peak is thus 53.5% of the full step D.

Two limits show what the choice of times does. If t₂ approaches t₁, then ln r ≈ r − 1, so e* → 1/t₁, while S* ≈ (r − 1) exp(−1) tends to zero. If t₂ is made very long at fixed t₁, then e*t₁ → 0 and S* → 1: nearly the whole step is recorded, at a low emission rate.

For the sharpness, write E₁ = exp(−e*t₁) and E₂ = exp(−e*t₂). The condition for the maximum is t₁E₁ = t₂E₂. Therefore

S″ = t₁²E₁ − t₂²E₂ = t₁E₁(t₁ − t₂),
S* = E₁ − E₂ = E₁(1 − t₁/t₂) = E₁(t₂ − t₁)/t₂.

Their ratio is S″/S* = −t₁t₂, and near the maximum

S ≈ S* [1 − t₁t₂(e − e*)²/2].

A loss of 1% in height corresponds to |e − e*| = √(0.02/(t₁t₂)) = 63 s⁻¹, about 16% of e*. The full expression for S gives the interval from 343 to 470 s⁻¹. It lies slightly higher than the symmetric estimate because the third derivative, −t₁³E₁ + t₂³E₂ = t₁E₁(t₂² − t₁²), is positive: S falls more slowly above e* than below. The formula for e* is sharp, but a noisy reading of the height locates the maximum much less sharply.

*(c) From rate to temperature.* In this part ħ, the electron mass, the elementary charge and 4πε₀ are 1, T denotes the thermal energy k_BT, m is the effective mass, s the capture cross-section and E the depth of the trap below the band edge. Both s and E are taken as constants, independent of temperature, and s also as independent of the electron's velocity. Let f be the probability that a trap is filled. In equilibrium, emission f e balances capture, which is (1 − f) times the sum of s v over the occupied band states. The band is taken as non-degenerate and the trap's degeneracy factor as 1. The Fermi level then cancels from the balance, leaving

e = s exp(−E/T) · 2∫d³k/(2π)³ (k/m) exp(−k²/(2mT)).

The angular integral gives 4π, so the factor before the radial integral is 2·4π/(8π³m) = 1/(π²m). The radial integral is ∫k³ exp(−k²/(2mT)) dk = (2mT)²/2. Together,

e(T) = (2 s m T²/π²) exp(−E/T).

This rate is carried over to the depletion layer on the assumption that the electric field does not change it. It increases with temperature, since d ln e/dT = 2/T + E/T² > 0. Each temperature thus has its own rate, and the recorded peak lies where e(T) = e*.

With m = 0.20, solving this equation numerically gives a peak at 364.5 K. To check it by substitution, the thermal energy there is 1.154 × 10⁻³ in atomic units, s is 35.7, and E/T = 19.104:

e = 2(35.7)(0.20)(1.154 × 10⁻³)²/π² × exp(−19.104) ≈ 9.7 × 10⁻¹⁵,

which is e* in atomic units. The signal is at least half its maximum between 340 and 386 K.

*Does the peak temperature determine the energy?* It does not, because one equation contains two unknowns, E and s. A trap at 0.65 eV with a cross-section of 4.9 × 10⁻¹⁵ cm² has its peak at the same temperature. The larger cross-section compensates for the smaller Boltzmann factor. Further information is required. A second pair of sampling times with a different e* supplies it, as in the first variation. In this ideal model the width of the peak in temperature would also do, since a deeper trap with the same peak temperature has a rate that changes faster with temperature and so gives a narrower peak.

*Size of the signal.* Let N be the density of positive space charge with empty traps, V the total depletion voltage and ε the relative permittivity. Integrating Poisson's equation twice gives

V = (4π/ε) ∫₀ᵂ x ρ(x) dx,

where x is measured from the metal and W is the depletion width. For uniform charge, W² = εV/(2πN). If electrons of density n ≪ N occupy traps between x₁ and x₂, constant V requires

N W²/2 − n(x₂² − x₁²)/2 = constant.

So W² rises by (n/N)(x₂² − x₁²). Because C is proportional to 1/W when the measuring frequency is far above e, so that the traps do not follow the test signal, its relative change is minus half the relative change of W². With n = N_T at the start,

D/C = (N_T/2N)(x₂² − x₁²)/W².

Take ε = 9.5, N = 10¹⁶ cm⁻³, N_T = 10¹⁴ cm⁻³, a barrier of 0.9 eV and a reverse bias of 2 V. At the peak temperature V = 2.72 V and W = 534.5 nm. In the outer 210.2 nm the trap level stays below the Fermi level, so those traps remain full and x₂ = 324.3 nm. Close to the metal, traps stay empty even during the pulse to zero bias, which gives x₁ = 64.9 nm. Then

D/C = 0.005 × (324.3² − 64.9²)/534.5² = 0.00177.

The recorded difference is 0.535 times this, or about 0.095% of the capacitance. This treats x₁ and x₂ as sharp boundaries. In fact the trap occupation changes gradually there. For a filling pulse of 1 ms or longer this raises the signal by 1 to 2%. For a pulse of 10 µs it lowers the signal by about 6%, because traps near x₁ fill slowly.

*Comparison with a real contact.* The GaN parameters are rough typical values, not data for one device. The many digits in the temperatures and lengths let the arithmetic be followed; they are not the accuracy of a prediction. One assumption in doubt is that emission is independent of field. The largest field here is 0.10 MV/cm, only about 3% of a rough breakdown field of 3 MV/cm, yet it matters for emission. An electron can be thermally raised part of the way and then tunnel through the remaining triangular barrier. A simple estimate of this process, averaged over the active depth with the tunnelling prefactor set to 1, moves the peak to 356 K. If the emptied trap is positively charged, the field also lowers its Coulomb barrier (the Poole-Frenkel effect). The one-dimensional estimate of that effect alone puts the peak at 331 K, where the zero-field rate is only 49 s⁻¹. Attributing the window's 402 s⁻¹ to field-free emission would then be wrong by a factor of about eight. This estimate overstates the effect, because it applies the largest lowering of the barrier to every direction of escape. These estimates show the scale of the problem; they are not precise corrections.

The other effects estimated here are smaller. With sharp boundaries, the temperature dependence of D moves the peak up by 0.3 K, and the finite trap density changes the selected rate by −0.2%. The gradual boundary at x₂ matters more than either. Traps there also capture electrons from the free-carrier tail and so relax faster than e. This lowers the selected emission rate by about 4% and makes the net shift of the peak about −0.5 K. A 10% larger mass lowers the peak temperature by 1.6 K. Recapture from ideal thermionic leakage has a rate of 0.025 s⁻¹, far below e*, but leakage along dislocations is not included. If several traps or a spread of rates contribute, the signal is a sum of different functions S, and its maximum need not mark the rate of any one trap.

**Variation 1: a second window**

Sample the same trap at 10 and 50 ms. The ratio r is unchanged, so the relative height is again 0.535, but both times are ten times longer and e* = 40.236 s⁻¹. The peak moves down to 328.45 K.

From the emission law, ln(e/T²) is a straight line in 1/T with slope −E. Between the two peaks,

ln(402.36/40.236) − 2 ln(364.46/328.45) = 2.3026 − 0.2081 = 2.0945.

The values of 1/(k_BT) are 35.331 eV⁻¹ at the lower temperature and 31.840 eV⁻¹ at the higher, a difference of 3.491 eV⁻¹. Thus

E = 2.0945/3.491 eV = 0.600 eV.

This returns the energy put into the model. In a real contact, field-assisted emission or a capture cross-section that changes with temperature can make the slope differ from the zero-field trap depth.

**Variation 2: readings of finite duration**

Suppose each reading is an average over a gate of width w centred on t₁ or t₂. Averaging exp(−e t) over the gate multiplies it by

A(e) = sinh(e w/2)/(e w/2).

The factor is the same for both readings, so the signal becomes D A(e) S(e). Its maximum satisfies S′/S = −A′/A. Near e*, the result of part (b) gives S′/S ≈ −t₁t₂(e − e*). For a short gate, ln A ≈ e²w²/24, so A′/A ≈ e w²/12. Hence

(e − e*)/e* ≈ w²/(12 t₁t₂).

For w = 0.2 ms and the original times, this is 0.04/60 = 0.00067, or a shift of +0.27 s⁻¹. Direct maximization of the averaged signal gives the same shift to this precision. The correction is small because the gate is short compared with √(t₁t₂); the expansion of ln A also requires e w to be small. The remaining values for the contact are listed in the numerical output below.

Values computed for the example and the checks

```
First sampling time: 1 ms
Second sampling time: 5 ms
Optimal emission rate: 402.359 1/s
Optimal emission rate: 9.7326e-15 atomic units
Time constant at optimum: 2.4853 ms
First exponential at optimum: 0.66874
Second exponential at optimum: 0.13375
Maximum exponential difference: 0.53499
Lower rate at 99% of maximum: 342.83 1/s
Upper rate at 99% of maximum: 469.94 1/s
Gate width: 0.2 ms
Gate shift of optimal rate: 0.269 1/s
GaN contact, rough typical inputs:
Effective mass: 0.2 electron masses
Relative permittivity: 9.5
Trap depth: 0.6 eV
Capture cross-section: 1e-15 cm^2
Schottky barrier: 0.9 eV
Reverse bias: 2 V
Donor density: 1e+16 cm^-3
Trap density: 1e+14 cm^-3
Peak temperature: 364.46 K
Lower half-height temperature: 339.58 K
Upper half-height temperature: 386.04 K
Second-window first time: 10 ms
Second-window second time: 50 ms
Second-window optimal rate: 40.236 1/s
Second-window peak temperature: 328.45 K
Energy from two windows: 0.6 eV
Alternative trap depth, same first peak: 0.65 eV
Alternative cross-section: 4.91e-15 cm^2
Total depletion voltage: 2.721 V
Depletion width: 534.5 nm
Edge-layer width: 210.2 nm
Active region starts at: 64.91 nm
Active region ends at: 324.3 nm
Capacitance per area: 15.74 nF/cm^2
Full transient step / capacitance: 0.177 %
Sampled signal / capacitance: 0.0945 %
Neglected effects:
Finite-trap-density shift of rate: -0.229 %
Amplitude shift of peak: 0.331 K
Maximum field: 0.102 MV/cm
Field / rough breakdown field: 0.0339
Peak temperature with tunnelling: 355.8 K
Zero-field rate at that peak: 241 1/s
Peak temperature with Poole-Frenkel: 331.4 K
Zero-field rate at that peak: 49.4 1/s
Leakage recapture rate: 0.025 1/s
Filling pulse length: 1 ms
Bulk filling rate: 2.65e+08 1/s
Donor density / band density: 0.00333
Thermal / depletion voltage: 1.15 %
Peak shift for 10% larger mass: -1.64 K
```
